# Why the Vertex Cancels Z in GW, and What Self-Consistency Loses

**Question.** Hedin's self-energy $\Sigma=iGW\Gamma$ contains the dressed propagator $G$, whose quasiparticle pole has weight $Z<1$. Self-consistent $GW$ keeps this $G$ and sets $\Gamma=1$. In what sense does the vertex cancel $Z$, and how far does the lost cancellation explain wide bands and weak satellites?

**Answer.**

Rydberg units are used: $\hbar=1$, free energy $k^2$, Coulomb interaction $v_q=8\pi/q^2$. The self-energy is
$$\Sigma(k,\epsilon)=i\sum_q\int\frac{d\omega}{2\pi}\,G(k-q,\epsilon-\omega)\,W(q,\omega)\,\Gamma,\qquad \Gamma=-\frac{\delta G^{-1}}{\delta\phi},$$
with $\phi$ the total (external plus Hartree) potential and $G^{-1}=\epsilon-\varepsilon_k-\Sigma$. The quasiparticle energy $E_k$ is taken to be a real zero of $G^{-1}$, which holds at a Fermi surface and in the boson model below, and neglects damping elsewhere. There $Z=[1-\partial_\epsilon\Sigma]^{-1}$.

### The mechanism

A dressed electron is a bare electron plus a cloud, and a fraction $Z$ of the bare electron lies in the quasiparticle pole. A slow potential of long wavelength cannot resolve the cloud. If its frequency, though small, still far exceeds $v_Fq$, so that the Fermi sea does not readjust to it, it couples to the total charge, which is one. The bare vertex reaches the quasiparticle with weight $Z$, so in this limit the full vertex must supply $1/Z$. Dressing $G$ while keeping $\Gamma=1$ leaves the quasiparticle term of the dynamical part of $\Sigma$ with weight $Z$ and moves the rest to the satellites of $G$, with no vertex to restore a pole of unit weight.

### The Ward identity at $q=0$

A uniform $\phi(t)$ multiplies the wave function by a phase. With $\dot\Lambda=\phi$,
$$G^{-1}_\phi(t,t')=e^{-i\Lambda(t)}G^{-1}(t-t')e^{i\Lambda(t')} .$$
In a diagram of $\Sigma[G]$ the phases cancel at each internal point, where one line enters and one leaves, so the rule holds for the irreducible vertex. For $\phi=\phi_\omega e^{-i\omega t}$, $\Lambda=i\phi_\omega e^{-i\omega t}/\omega$, and to first order
$$\delta G^{-1}(t,t')=\frac{\phi_\omega}{\omega}\left[e^{-i\omega t}-e^{-i\omega t'}\right]G^{-1}(t-t').$$
Let the electron enter at $t'$ with energy $\epsilon-\omega$ and leave at $t$ with $\epsilon$. In the first term the energy is added at $t$, so $G^{-1}$ carries $\epsilon-\omega$; in the second it is added at $t'$, so $G^{-1}$ carries $\epsilon$. Hence
$$\Gamma(k;\epsilon,\epsilon-\omega)=\frac{G^{-1}(k,\epsilon)-G^{-1}(k,\epsilon-\omega)}{\omega}. \tag{1}$$
For $\omega\to0$ at $\epsilon=E_k$ this is $1-\partial_\epsilon\Sigma=1/Z$. At finite $\omega$ it is a difference quotient and not $1/Z$. The product that enters $\Sigma$ is
$$G(k,\epsilon-\omega)\,\Gamma=\frac{1}{\omega}\left[\frac{G(k,\epsilon-\omega)}{G(k,\epsilon)}-1\right]. \tag{2}$$
On shell, $\epsilon=E_k$, the factor $1/G(k,\epsilon)$ vanishes and $G\Gamma=-1/\omega=1/(E_k-\omega-E_k)$ for every $\omega\ne0$ at which $E_k-\omega$ is not itself a pole of $G$: a propagator with a pole of unit weight at the quasiparticle energy. The factor $Z$ and the incoherent part of $G$ both drop out. Off shell, the pole of (2) at $\epsilon-\omega=E_k$ has residue $ZG^{-1}(\epsilon)/(\epsilon-E_k)$, which tends to one as $\epsilon\to E_k$ but in general differs from one elsewhere; at a sharp satellite, another zero of $G^{-1}$, it vanishes.

### The order of limits

Equation (1) takes $q\to0$ first. In a Fermi liquid the opposite order differs. A static, slowly varying $\delta\phi$ at fixed $\mu$ shifts the pole at fixed $k$ by $\delta E=Z\Gamma\,\delta\phi$, from $\delta G^{-1}=-\Gamma\delta\phi$ and slope $1/Z$. The local density is that of a system at $\mu-\delta\phi$, so $\delta k_F=-(dk_F/d\mu)\delta\phi$. The energy at the new $k_F$ equals $\mu$, so $v_F\delta k_F+Z\Gamma\delta\phi=0$ and
$$Z\Gamma_{\rm static}=v_F\,\frac{dk_F}{d\mu},$$
with $\mu$ counted without the Hartree term.

Mean-field contact exchange shows both limits with $Z=1$. Here $\Sigma_\sigma=-Un_\sigma$, the effective perturbation is $\Gamma\delta\phi=\delta\phi+\delta\Sigma$, and $\delta n_\sigma=\chi_\sigma\Gamma\delta\phi$, so $\Gamma=1/(1+U\chi_\sigma)$ with
$$\chi_\sigma(q,i\nu)=-\int_{k<k_F}\frac{d^3k}{(2\pi)^3}\frac{2\Delta}{\nu^2+\Delta^2},\qquad \Delta=q^2+2\mathbf k\cdot\mathbf q .$$
For $\nu\gg v_Fq$ the angular average of $\Delta$ is $q^2$, $\chi_\sigma\to-2n_\sigma q^2/\nu^2\to0$ and $\Gamma\to1$. For the static side, $\mu=k_F^2-Uk_F^3/6\pi^2$ gives $d\mu/dk_F=2k_F(1-UN_\sigma)$ with $N_\sigma=k_F/4\pi^2$. With $k_F=0.5\ \text{bohr}^{-1}$ and $U=20$ Ry bohr³, $UN_\sigma=0.2533$ and $v_F\,dk_F/d\mu=1/0.7467=1.3392$. Quadrature of $\chi_\sigma$ at $q=0.005\ \text{bohr}^{-1}$ gives $\Gamma=1.3392$ at $\nu=10^{-7}$ Ry and $1.00001$ at $\nu=0.5$ Ry. The cancellation thus applies to the part of $W$ with $\omega\gg v_Fq$, the long-wavelength plasmon, and fails for quasistatic screening.

### A model in which $\Gamma$ is known

One electron in a band $\varepsilon_k=-2t\cos k$ couples with strength $g$ to two bosons of energy $\omega_0$ and momenta $\pm q$. At total momentum $k$ the electron momentum is $k-mq$, $m=n_+-n_-$, and
$$H_k=\varepsilon(k-mq)+\omega_0(n_++n_-)+g\sum_\pm(b_\pm+b_\pm^\dagger),\qquad a=\frac{2g^2}{\omega_0^2}.$$
With $R=(\epsilon-H_k)^{-1}$ and boson vacuum $|0\rangle$, $G=\langle0|R|0\rangle$. An empty band has $P=0$, so $W$ is the bare boson line. Moving $b_+$ through $H_k$ raises $m$ and $n_+$ by one and leaves $[b_+,gb_+^\dagger]=g$: $b_+H_k=(H_{k-q}+\omega_0)b_++g$. Therefore $(\epsilon-\omega_0-H_{k-q})b_+=b_+(\epsilon-H_k)+g$, and multiplying by $R'=(\epsilon-\omega_0-H_{k-q})^{-1}$ on the left and $R$ on the right,
$$b_+R=R'b_++gR'R. \tag{3}$$
Between vacua, $\langle b_+R\rangle=g\langle R'R\rangle$. The vacuum element of $(\epsilon-H_k)R=1$ is $(\epsilon-\varepsilon_k)G-g\sum_\pm\langle b_\pm R\rangle=1$, so
$$\Sigma(k,\epsilon)=g^2\sum_\pm G(k\mp q,\epsilon-\omega_0)\,\Gamma_\pm,\qquad \Gamma_\pm=\frac{\langle R'R\rangle}{G'G}.$$
This is Hedin's equation, since $\langle R'R\rangle$ is the first-order response of $G$ to a potential that transfers $(q,\omega_0)$. The parameters are $\omega_0=0.5$ Ry, $a=0.4$, $g=0.22361$ Ry, $t=0.05$ Ry. Diagonalization at $q=\pi/5$, $k=1$, $\epsilon=0.15+0.05i$ Ry gives $\Sigma=0.425524-0.507029i$ Ry from Dyson's equation and from $g^2G\Gamma$ alike. At the pole $Z=0.67441$, a finite difference gives $1-\partial_\epsilon\Sigma=1.48278$, and the vertex for a small probe transfer is $1.48277$.

**The case $q=0$.** Energies are counted from $\varepsilon_k$. The mode $c=(b_++b_-)/\sqrt2$ couples with $\sqrt2g=\sqrt a\,\omega_0$, and $H=\omega_0(c+\sqrt a)^\dagger(c+\sqrt a)-a\omega_0$. The poles lie at $E+n\omega_0$ with $E=-a\omega_0$, and the overlap of the vacuum with the displaced levels gives weights $e^{-a}a^n/n!$. On shell,
$$-\omega_0G(E-\omega_0)=\sum_n\frac{e^{-a}a^n}{n!\,(n+1)}=\frac{1-e^{-a}}{a}=0.8242,$$
of which $Z=e^{-a}=0.6703$ is the pole and $0.1539$ the satellites. By (2), $\Gamma(\omega_0)=1/0.8242=1.2133$, well below $1/Z=1.4918$, and $E=a\omega_0^2\,G\Gamma=-a\omega_0$.

The scheme that (2) suggests, called QP-$G_0W$ here, uses $\Gamma=1$ with a unit pole at $E$: $\Sigma=a\omega_0^2/(\epsilon-\omega_0-E)$. On shell it gives $E=-a\omega_0$, the exact value, and $-\partial_\epsilon\Sigma=a$, so $Z=1/(1+a)$. With $x=\epsilon-E$ the pole condition $\epsilon=\Sigma$ reads $(x-a\omega_0)(x-\omega_0)=a\omega_0^2$, or $x[x-(1+a)\omega_0]=0$: one satellite, at $(1+a)\omega_0$.

Self-consistent $GW$ (sc$GW$) has $\Sigma(\epsilon)=a\omega_0^2G(\epsilon-\omega_0)$. If its $G$ has weights $A_n$ at offsets $\Delta_n\ge0$ above $E$, then $E=-a\omega_0\sum_nA_n/(1+\Delta_n/\omega_0)$, and $|E|<a\omega_0$ as soon as $Z=A_0<1$. Iteration gives, for $\omega_0=1$,
$$\Sigma=\cfrac{a}{\epsilon-1-\cfrac{a}{\epsilon-2-\cdots}},$$
the self-energy of the end site $n=0$ of a chain with levels $n$ and constant hopping $\sqrt a$; the exact chain has hopping $\sqrt{na}$, numerators $a,2a,\dots$. The amplitudes $(-1)^nJ_{n-E}(2\sqrt a)$ solve the constant chain, by $J_{\nu-1}+J_{\nu+1}=(2\nu/x)J_\nu$, and the missing site $n=-1$ requires $J_{-1-E}(2\sqrt a)=0$; the computed eigenvalue passes this test. For small $a$ let $D=\epsilon-1-a/(\epsilon-2)$. At $\epsilon=-a$, $D=-1-a+a/2$, so $E=a/D=-a+a^2/2$; the exact numerator $2a$ gives $D=-1$ at this order and no $a^2$ term. Next, $D'=1+a/4$ and $-\partial_\epsilon\Sigma=aD'/D^2=a(1+a/4)(1-a)=a-3a^2/4$, so $Z=1-a+3a^2/4+a^2=1-a+7a^2/4$, against $1-a+a^2/2$ (exact) and $1-a+a^2$ (QP-$G_0W$). Restoring units, $E=-2g^2/\omega_0+2g^4/\omega_0^3$, and the Hellmann–Feynman theorem gives the boson number $\langle n\rangle=\partial E/\partial\omega_0=a-3a^2/2$, against $a$. At $a=0.001$ the chain gives coefficients $0.499$, $1.746$, $-1.497$. At $a=0.4$:

| | $E$ (Ry) | $Z$ | first satellite (Ry) | weight |
|---|---|---|---|---|
| exact | −0.2000 | 0.670 | 0.500 | 0.268 |
| QP-$G_0W$ | −0.2000 | 0.714 | 0.700 | 0.286 |
| sc$GW$ | −0.1719 | 0.757 | 0.646 | 0.215 |
| $G_0W_0$, Dyson | −0.1531 | 0.810 | 0.806 | 0.190 |

Relative to the exact values, sc$GW$ loses 14% of the shift, and its total satellite weight $1-Z$ is $0.243$ against $0.330$. Two entries limit the claim. The satellite position is wrong in each scheme with $\Gamma=1$, and sc$GW$ is nearer to it than QP-$G_0W$; the unit pole at $E$ was obtained for the external energy $\epsilon=E$, and at the satellite energy its residue vanishes, as noted after (2), so QP-$G_0W$ has no claim to accuracy there. And the last row, $\Sigma=a\omega_0^2/(\epsilon-\omega_0)$ with its pole at the bare energy, is worse than sc$GW$ in all four columns. The cancellation favours a unit pole at the quasiparticle energy, not the mere absence of iteration.

**Finite $q$.** The residue of (3) at $E_k$, with eigenstate $\psi$, gives $gG'\Gamma_\pm=r_\pm\equiv\langle1_\pm|\psi\rangle/\langle0|\psi\rangle$. Expand $\varepsilon(k-mq)=\varepsilon_k-vqm+\gamma m^2+O(q^3)$, $\gamma=\varepsilon_k''q^2/2$. The term in $v$ changes the boson energies to $\omega_0\mp vq$; the state stays coherent, with $r_\pm=-g/(\omega_0\mp vq)$. The term in $\gamma$ shifts the energy in first order by $\gamma\langle m^2\rangle=\gamma a$, because $n_\pm$ are independent Poisson variables of mean $a/2$. The vacuum row of the eigenvalue equation is $E_k=\varepsilon_k+g(r_++r_-)$ and the perturbation is even in $m$, so $\delta r_\pm=\gamma a/2g=\gamma g/\omega_0^2$. Both results are the expansion of $-g/(\omega_0\mp vq+\gamma)$. The interaction shift of $E_k$ depends on $k$ at order $q^2$, so it changes $E_{k\mp q}-E_k$ at order $q^3$. Thus in this model
$$G\Gamma_\pm=\frac{1}{E_k-\omega_0-E_{k\mp q}}\left[1+O(q^3)\right].$$
For the upper sign, at $k=1$ and $q=0.01$, the bracket differs from one by $2.6\times10^{-8}$, while $G$ alone is $0.824$ of the pole. For the same sign at $q=\pi/5$ the ratios are $1.004$ and $0.826$.

**Bandwidth.** At $k=0$ and $\pi$, $v=0$ and $\varepsilon''=\pm2t$. The shift $\gamma\langle m^2\rangle$ raises the bottom and lowers the top by $tq^2\langle m^2\rangle$ each, so for $B=4t$, $\Delta B/B=-\langle m^2\rangle q^2/2$. At order $q^2$ the exact value is $\langle m^2\rangle=a$ for any $a$. QP-$G_0W$ gives $E_k=\varepsilon_k-2g^2/(\omega_0+\gamma)=\varepsilon_k-a\omega_0+a\gamma$, the same. The sc$GW$ recursion $G^{-1}(k,\epsilon)=\epsilon-\varepsilon_k-g^2\sum_\pm G(k\mp q,\epsilon-\omega_0)$ is the root function of a binary tree with hopping $g$ and site energies $n\omega_0+\varepsilon(k-mq)$. At $q=0$ all $2^n$ sites at depth $n$ have equal amplitude, so $m$ is a sum of $n$ independent signs and $\langle m^2\rangle=\langle n\rangle$ of the constant chain, which is $0.2622$ at $a=0.4$. At $q=\pi/50$ the computed $-2\Delta B/(Bq^2)$ is $0.3997$, $0.3996$ and $0.2620$. At $q=\pi/5$ the width $0.2$ Ry narrows by 7.38% (exact), 7.15% (QP-$G_0W$) and 4.94% (sc$GW$): errors of 3% and 33% of the exact narrowing. The narrowing is thus reduced by the factor $0.2622/0.4=0.66$. This is close to the exact $Z=0.67$ at $a=0.4$, but the two are not equal in general: at small $a$ the factor is $1-3a/2$, while $Z\approx1-a$. The near equality is therefore not an identity, and multiplying by $Z$ is not an exact rule.

### The second cancellation, in $P$

Hedin's polarization is $P=-2i\sum_k\int\frac{d\epsilon}{2\pi}G(\epsilon)G(\epsilon-\omega)\Gamma$. At $q=0$, (1) turns the integrand into $[G(\epsilon-\omega)-G(\epsilon)]/\omega$, and a shift of $\epsilon$ gives $P(0,\omega)=0$: a uniform field cannot change the particle number. Without the vertex, with addition and removal spectra $A^>$, $A^<$ and inversion symmetry,
$$P_{GG}(q,\omega)=\frac2L\sum_k\iint d\epsilon'd\epsilon\,A^>_{k+q}(\epsilon')A^<_k(\epsilon)\,\frac{2\Delta}{\omega^2-\Delta^2},\qquad\Delta=\epsilon'-\epsilon>0,$$
which does not vanish identically at $q=0$ whenever one $k$ has weight on both sides of $\mu$. At high frequency $P\to2M/\omega^2$, where $M$ is the first moment of the spectrum; the reducible response has the same $M$, its extra terms being $O(\omega^{-4})$.

For a Hubbard ring of $L$ sites the true moment is $M=\frac1{2L}\langle[\rho_q^\dagger,[H,\rho_q]]\rangle=\frac1L\sum_{k\sigma}n_k\,\frac12(\varepsilon_{k+q}+\varepsilon_{k-q}-2\varepsilon_k)=-(1-\cos q)\langle T\rangle/L$. The bubble has
$$M_{GG}=\frac2L\sum_k\left[m^>_{k+q}n_k-(1-n_{k+q})m^<_k\right],$$
with $m^{>}$, $m^<$ the first moments of $A^>$, $A^<$. For the exact $G$, $m^>_k+m^<_k=\langle\{[c_k,H],c_k^\dagger\}\rangle=\varepsilon_k+Un_\sigma$. Eliminating $m^>$ leaves the terms $-m^<_{k+q}n_k+n_{k+q}m^<_k$, which cancel in the sum under $k\to-k-q$. Further, $2\sum_kn_k\varepsilon_{k+q}=\cos q\,\langle T\rangle$ and $2\sum_km^<_k=2\sum_k\langle c_k^\dagger[c_k,H]\rangle=\langle T\rangle+2ULd$, with $d=\langle n_{i\uparrow}n_{i\downarrow}\rangle$. Hence
$$M_{GG}(q)=M(q)+2U(n_\sigma^2-d).$$
The excess does not depend on $q$, and it starts at $U^2$ because $n_\sigma^2-d$ starts at $U$. For six sites at half filling, hopping $0.1$ Ry and $U=0.4$ Ry, diagonalization gives $M=0$, $0.05279$, $0.15836$, $0.21114$ Ry at $q=0,\pi/3,2\pi/3,\pi$, equal to the $f$-sum, and $M_{GG}=0.11115$, $0.16393$, $0.26950$, $0.32229$ Ry. The four differences are $0.1111$ Ry, and doubling $U$ from $0.01$ to $0.02$ Ry multiplies the excess by $4.001$. The violation appears with the exact $G$, so it is due to the missing vertex.

For the electron gas the same commutator gives $M=nq^2$, so $1-v_qP\to1-16\pi n/\omega^2$ and $\omega_p^2=16\pi n=12/r_s^3$. If the bubble adds a finite constant $M_0$, the high-frequency zero no longer tends to $\omega_p$ but rises without limit, as $\omega^2\simeq16\pi M_0/q^2$ for $q\to0$, and at fixed $\omega$ with $P(0,\omega)\ne0$, $W=v_q/(1-v_qP)\to-1/P(0,\omega)$ as $q\to0$. The pole of strength $\propto1/q^2$ at $\omega_p$, which feeds the plasmon satellite, is then absent. This inference was not computed for the gas.

### The occupied width of the electron gas

Take a plasmon-pole interaction $W-v_q=v_q\omega_p^2/(\omega^2-\omega_q^2)$ with $\omega_q^2=\omega_p^2+\frac43k_F^2q^2+q^4$. Its static small-$q$ limit is $v_q/W-1=\omega_p^2/(\frac43k_F^2q^2)=4k_F/\pi q^2$, the Thomas–Fermi value, since $\omega_p^2=16k_F^3/3\pi$. Splitting $1/(\omega^2-\omega_q^2)=[1/(\omega-\omega_q)-1/(\omega+\omega_q)]/2\omega_q$, the frequency integral gives plasmon emission by an added electron or by a hole. With $\int\frac{d^3q}{(2\pi)^3}v_q=\frac2\pi\int dq\int_{-1}^1d\eta$, $\eta$ the direction cosine and $p=|\mathbf k+\mathbf q|$,
$$\Sigma_c(k,\epsilon)=\frac2\pi\int dq\,d\eta\,\frac{\omega_p^2}{2\omega_q}\left[\frac{1-n_p}{\epsilon-p^2-\omega_q}+\frac{n_p}{\epsilon-p^2+\omega_q}\right],$$
and $\Sigma_x(k)=-\frac2\pi\int dq\,d\eta\,n_p$. At $k=0$ all directions count for $q<k_F$, so $\Sigma_x=-4k_F/\pi$. At $k_F$ occupancy needs $\eta<-q/2k_F$, a range $1-q/2k_F$ whose integral up to $2k_F$ is $k_F$, so $\Sigma_x=-2k_F/\pi$. Exchange widens the band by $2k_F/\pi$ and depends on $G$ through $n_p$ alone, which integrates over pole and satellites together.

At $r_s=4$, $k_F=0.47979\ \text{bohr}^{-1}$, $\varepsilon_F=0.2302$ Ry, $\omega_p=0.4330$ Ry. The exchange widening is $-0.3054+0.6109=0.3054$ Ry, taking the width to $0.536$ Ry. With a unit pole and $\Sigma_c$ evaluated at $\epsilon=k^2$ (the free energies, not iterated ones), $\Sigma_c(0)=0.2308$ Ry and $\Sigma_c(k_F)=-0.0975$ Ry, the latter tested against an imaginary-frequency integral. The difference is $-0.3284$ Ry, and the width is
$$0.2302+0.3054-0.3284=0.207\ \text{Ry}=2.82\ \text{eV},$$
10% below the free $3.13$ eV. The value depends on the model of $W$, and only the plasmon-pole form was evaluated here. The change of width, $-0.023$ Ry, is a small remainder of two terms each larger than $\varepsilon_F$.

Now dress $G$ once, keeping $\Gamma=1$: weight $Z$ stays at $p^2$ and $1-Z$ moves to a satellite displaced by $\omega_p$ away from $\mu$. Then $n_p$ and $\Sigma_x$ are unchanged, and for the satellite part $\omega_q\to\omega_q+\omega_p$ in the denominators, which makes both terms smaller. That part gives $0.0862$ Ry at $k=0$ and $-0.0709$ Ry at $k_F$, a difference of $-0.1571$ Ry. The slope $-\partial_\epsilon\Sigma_c=0.4799$ at $k_F$ gives $Z=0.6757$, so the correlation difference becomes
$$0.6757(-0.32835)+0.3243(-0.15712)=-0.2219-0.0510=-0.2728\ \text{Ry},$$
and the width $0.2302+0.3054-0.2728=0.263$ Ry $=3.58$ eV, 14% above the free value. A loss of 17% in the correlation term reverses the sign of the change. This is a one-step estimate and not a sc$GW$ calculation: it uses one $Z$ for all $k$ and a chosen satellite offset, and omits electron–hole damping and changes of $n_p$ and $W$. With these assumptions the dressed band is wider than the unit-pole band; by how much depends on the chosen offset (6% above the free width at offset $\omega_p/2$, 22% at $2\omega_p$), and it exceeds the free band once the offset is larger than about $\omega_p/4$. The model also keeps the jump of $n_p$ at $k_F$ equal to one, whereas in a Fermi liquid it equals $Z$. The resulting changes of $\Sigma_x$ and $\Sigma_c$ are not included in the estimate.

The reach of the long-wavelength argument can be read from the same integral. Of $1/Z-1$, 54% comes from $q<\omega_p/2v_F$ and 83% from $q<\omega_p/v_F=0.451\ \text{bohr}^{-1}$, so most of the renormalization comes from transfers with $\omega_p>v_Fq$. The pole model counts the electron–hole continuum, where $\omega<v_Fq$ at small $q$ and the cancellation fails, as part of the plasmon, so these shares belong to that model and not to the full RPA $W$. The dynamic limit requires $\omega\gg v_Fq$, however, and only about half of the renormalization has even $\omega_p>2v_Fq$. Moreover, $0.451\ \text{bohr}^{-1}$ is $0.94\,k_F$, and (1) was derived at $q=0$. The boson model above does not settle the matter: its largest transfer, $q=\pi/5$ at $k=1$, has $vq/\omega_0=0.11$, whereas here $v_Fq/\omega_p$ reaches one. That $G\Gamma$ stays near a unit pole up to such transfers in the gas is a conjecture, and the 10% narrowing is therefore the result of a stated approximation, not a reference value. Apart from the figures for other satellite offsets in the gas, all figures quoted are taken from, or computed by hand from, the numerical output below.

## Computed values

```
A inputs: w0=0.5 Ry, a=0.4, g=0.22361 Ry, t=0.05 Ry, q=0.62832 rad
A Sigma(k=1.0,z=(0.15+0.05j)): Dyson 0.425524-0.507029j, g^2 G Gamma 0.425524-0.507029j Ry
A k=1,q=pi/5: Z=0.67441, 1-dSigma/de=1.48278, Gamma(q',w->0)=1.48277
A q=0 on shell: -w0*G=0.82420, Gamma(w0)=1.21330, -w0*G*Gamma=1.00000
A q=0.01: G*Gamma/pole-1=2.59e-08, G/pole=0.82407
A q=pi/5: G*Gamma/pole=1.00420, G/pole=0.82571
A a=0.001: scGW a^2 coefficients E 0.499, Z 1.746, n -1.497
A q=0 exact: E=-0.20000 Ry, Z=0.6703, sat offset=0.5000 Ry, weight=0.2681
A q=0 QP-G0W: E=-0.20000 Ry, Z=0.7143, sat offset=0.7000 Ry, weight=0.2857
A q=0 scGW: E=-0.17188 Ry, Z=0.7574, sat offset=0.6458 Ry, weight=0.2149
A q=0 G0W0 Dyson: E=-0.15311 Ry, Z=0.8101, sat offset=0.8062 Ry, weight=0.1899
A q=0: 1/Z exact=1.49182, <n> exact=0.4000, <n> scGW=0.2622
A q=pi/50: -2dW/(W q^2) exact 0.3997, QP-G0W 0.3996, scGW 0.2620
A q=pi/5 width: bare 0.20000, exact 0.18525, QP-G0W 0.18571, scGW 0.19012 Ry
A q=pi/5 narrowing %: exact 7.38, QP-G0W 7.15, scGW 4.94
B kF=0.5/bohr, U=20.0 Ry bohr^3, U*N_sigma=0.25330, q=0.005/bohr
B Gamma(nu=1e-7 Ry)=1.3392, vF dkF/dmu=1.3392, Gamma(nu=0.5 Ry)=1.00001
C ring L=6, t=0.1 Ry, U=0.4 Ry; first moment per site of density spectrum
C q=0pi/3: exact 0.00000, f-sum 0.00000, bubble GG 0.11115 Ry
C q=1pi/3: exact 0.05279, f-sum 0.05279, bubble GG 0.16393 Ry
C q=2pi/3: exact 0.15836, f-sum 0.15836, bubble GG 0.26950 Ry
C q=3pi/3: exact 0.21114, f-sum 0.21114, bubble GG 0.32229 Ry
C bubble moment at q=0, ratio U=0.02 to U=0.01 Ry: 4.001
D rs=4.0: kF=0.47979/bohr, eF=0.23020 Ry, wp=0.43301 Ry, wp/vF=0.45125/bohr
D Sigma_x(0)=-0.61089, Sigma_x(kF)=-0.30544, widening 0.30544 Ry
D Sigma_c(0)=0.23083, Sigma_c(kF)=-0.09752, difference -0.32835 Ry
D satellite-shifted: Sigma_c(0)=0.08622, (kF)=-0.07091, difference -0.15712 Ry
D Z(kF)=0.6757, 1/Z-1=0.4799, dressed-G correlation difference -0.27283 Ry
D share of 1/Z-1 from q<wp/(2vF): 0.539, q<wp/vF: 0.827
D occupied width free: 0.23020 Ry = 3.132 eV (+0.0 %)
D occupied width Hartree-Fock: 0.53564 Ry = 7.288 eV (+132.7 %)
D occupied width on-shell G0W0: 0.20729 Ry = 2.820 eV (-10.0 %)
D occupied width dressed G, Gamma=1: 0.26282 Ry = 3.576 eV (+14.2 %)
```
